# When a Defect Complex Outnumbers Both of Its Isolated Constituents

**Q:** A calculation gives my defect pair a binding energy of 1 eV, many times $kT$ at the growth temperature. I expected nearly every defect to be paired. Why is that not guaranteed?

**A:** Because binding energy compares a pair with two separated defects that already exist. At full equilibrium the crystal has another choice: not to contain one of those defects at all. We therefore need the cost of creating each species.

For a defect $X$ in charge state $q$, the formation energy is

$$E_X=E_{\rm tot}[X]-E_{\rm tot}[{\rm host}]-\sum_i n_i\mu_i+q(\varepsilon_v+E_F).$$

Here $n_i$ atoms of element $i$ are added (negative if removed), $\mu_i$ is their chemical potential, $\varepsilon_v$ is the valence-band edge, and $E_F$ is the Fermi level measured from that edge. For constituents $A$ and $B$ and their complex $AB$, define

$$E_b=E_A+E_B-E_{AB},$$

so that $E_b>0$ means attraction. All three energies belong to the same chemical potentials and Fermi level. The atomic terms cancel in $E_b$, because the complex adds and removes the same atoms as its two parts together. That cancellation hides the creation cost you need.

**Q:** How does the creation cost become a concentration?

**A:** Place $n$ defects on $N$ equivalent sites, with $n\ll N$ and no interaction except the binding already counted inside a complex. There are $W=N!/[n!(N-n)!]$ arrangements. Neglecting vibrational and electronic entropy, the free energy is $G=nE_X-kT\ln W$. Stirling's formula gives

$$\ln W\simeq N\ln N-n\ln n-(N-n)\ln(N-n).$$

Differentiating, the constants $-1$ and $+1$ cancel, leaving $d\ln W/dn=\ln[(N-n)/n]$. At the minimum of $G$,

$$E_X-kT\ln\frac{N-n}{n}=0,\qquad \frac{n}{N-n}=e^{-E_X/kT}.$$

Since $n\ll N$, we may replace $N-n$ by $N$. Reading $n$ and $N$ as densities,

$$[X]=N e^{-E_X/kT}.$$

For charged defects, electrons are exchanged with a reservoir at $E_F$, and $E_F$ is then chosen to make the crystal neutral. I take $N$ equal for $A$, $B$ and $AB$ for now, with one orientation of the complex per site.

**Q:** What must the binding energy exceed for the complex to outnumber both isolated defects?

**A:** Insert $E_{AB}=E_A+E_B-E_b$ and divide by $[A]$:

$$\frac{[AB]}{[A]}=\frac{e^{-(E_A+E_B-E_b)/kT}}{e^{-E_A/kT}}=e^{(E_b-E_B)/kT}.$$

Dividing by $[B]$ instead cancels $E_B$:

$$\frac{[AB]}{[B]}=e^{(E_b-E_A)/kT}.$$

The first ratio exceeds one when $E_b>E_B$, the second when $E_b>E_A$. Both hold together if and only if

$$E_b>\max(E_A,E_B).$$

The subscripts carry the physics. To turn an isolated $A$ into a complex, the crystal must create a $B$, which costs $E_B$, and it recovers $E_b$. The hardest comparison is with the more abundant constituent, the one with the lower formation energy, because its partner is the expensive one.

The same statement reads $E_{AB}<\min(E_A,E_B)$. If $E_b$ lies between the two formation energies, the complex outnumbers only the rarer constituent. At $E_b=\max(E_A,E_B)$ it ties with the more abundant one.

Temperature does not enter the inequality if the energies are held fixed; it sets how strongly the winner dominates. There is also an upper limit to this treatment. As $E_b$ approaches $E_A+E_B$, $E_{AB}$ approaches zero, and the complexes are no longer dilute.

**Q:** Does this cover two identical defects, such as a divacancy in silicon?

**A:** Yes. With $A=B$, $E_{AA}=2E_A-E_b$, so $[AA]/[A]=e^{(E_b-E_A)/kT}$, apart from the orientation count. The binding must exceed the formation energy of one vacancy. In silicon that formation energy is roughly 4 eV and the divacancy binding roughly 2 eV. With those rough values, divacancies are a minority at equilibrium despite their strong binding. Irradiation is different, since it supplies the vacancies without waiting for thermal creation.

**Q:** A pair can usually point in several directions. How much does that change?

**A:** With $z$ orientations per site, $[AB]=zNe^{-E_{AB}/kT}$. The condition for beating $A$ becomes $z e^{(E_b-E_B)/kT}>1$. Taking the logarithm and multiplying by $kT$,

$$E_b>E_B-kT\ln z,$$

and beating $B$ requires $E_b>E_A-kT\ln z$. More orientations lower both thresholds equally.

This was tested by enumerating every arrangement on a ring of 14 alternating $A$ and $B$ sites, with clusters larger than a pair excluded. Each site has two neighbours, so $z=2$. For $E_A=12\,kT$ and $E_B=10\,kT$, the formulas predict thresholds of $10-\ln2=9.307$ and $12-\ln2=11.307$ in units of $kT$. The enumeration gives 9.307 for beating $A$ and 11.307 for beating $B$. Between them, pairs outnumber the rarer $A$ but not $B$.

**Q:** My defects are charged. Is there still one binding energy to compare?

**A:** There is one at each Fermi level. Write $E_X(q,E_F)=E_X(q,0)+qE_F$ and use the charge state of lowest energy. Then

$$\frac{dE_b}{dE_F}=q_A+q_B-q_{AB}.$$

The slope vanishes where the complex carries the summed charge of its parts. Even then, the formation energy of any charged constituent keeps moving with $E_F$, so the verdict can change while $E_b$ does not.

Take AlN at 1500 K, where $kT=0.1293$ eV. Let $V$ be an aluminium vacancy, $O$ an oxygen on a nitrogen site, and $VO$ their nearest-neighbour pair. The defect energies are round model parameters, not computed or measured values. The neutral formation energies are 7.4, 2.9 and 6.2 eV respectively.

A charge-transition level is the Fermi level at which two charge states have equal energy. At an acceptor level $\varepsilon(0/-)$, $E(0)=E(-,0)-\varepsilon$, so $E(-,0)=E(0)+\varepsilon$; each further electron adds its own level. At a donor level $\varepsilon(+/0)$, $E(+,0)+\varepsilon=E(0)$, so the level is subtracted. With vacancy levels at 1.5, 2.2 and 3.0 eV, pair levels at 1.3 and 2.0 eV, and the oxygen level at 5.0 eV,

$$\begin{aligned}
E_V&=7.4+1.5+2.2+3.0-3E_F=14.10-3E_F,\\
E_O&=2.9-5.0+E_F=-2.10+E_F,\\
E_{VO}&=6.2+1.3+2.0-2E_F=9.50-2E_F,
\end{aligned}$$

in eV, for the charges $-3$, $+1$ and $-2$. These are the stable charges for $E_F$ between 3.0 and 5.0 eV. There

$$E_b=14.10-2.10-9.50=2.50\ \text{eV},$$

independent of $E_F$. At $E_F=2.5$ eV the vacancy instead has charge $-2$, the slope is $-2+1-(-2)=1$, and $E_b$ has dropped to 2.0 eV.

**Q:** At which Fermi levels does that pair win?

**A:** The two requirements are

$$14.10-3E_F<2.50\ \Rightarrow\ E_F>3.867\ \text{eV},$$

$$-2.10+E_F<2.50\ \Rightarrow\ E_F<4.600\ \text{eV}.$$

Below this window, isolated oxygen outnumbers the pair, because the vacancy needed to make a pair is too expensive. Above it, the formulas give more isolated vacancies than pairs, because ionized oxygen is too expensive. This upper edge is only formal, however. There $E_V=E_{VO}=0.30$ eV, which would put each defect on about a tenth of the sites, no longer a dilute crystal, and neutrality would require more than $10^{22}$ cm$^{-3}$ donors. The crossings found from concentrations summed over all charge states in the model are also 3.867 and 4.600 eV.

**Q:** Can I simply assume that the crystal sits inside the window?

**A:** No, neutrality must put it there. Suppose these are the only defects. With $n$ electrons and $p$ holes per volume, and keeping the stable charges,

$$3[V]+2[VO]+n=[O]+p.$$

Solving for the pairs gives $2[VO]=[O]+p-n-3[V]$. Whenever $p\le n+3[V]$, it follows that $[VO]\le[O]/2$. Isolated oxygen must then remain in the majority to balance the pair's double negative charge.

The solved Fermi level in this case is 3.837 eV, about 0.03 eV below the window, and $[VO]/[O]=0.498$. The energy criterion agrees: there $E_V=14.10-3(3.837)=2.59$ eV, which exceeds $E_b$. A second donor species is needed to supply the positive charge.

**Q:** What happens if I add one?

**A:** Add a fixed $10^{18}$ cm$^{-3}$ of ionized background donors. Neutrality then gives $E_F=4.009$ eV, inside the window. The formation energies are

$$\begin{aligned}
E_V&=14.10-3(4.009)=2.07\ \text{eV},\\
E_O&=-2.10+4.009=1.91\ \text{eV},\\
E_{VO}&=9.50-2(4.009)=1.48\ \text{eV}.
\end{aligned}$$

The binding exceeds the larger constituent energy by 0.43 eV. With $N=4.8\times10^{22}$ cm$^{-3}$, the model contains $5.2\times10^{15}$ cm$^{-3}$ isolated vacancies, $1.9\times10^{16}$ cm$^{-3}$ isolated oxygens and $5.0\times10^{17}$ cm$^{-3}$ pairs. The ratios follow from the two exponentials:

$$\frac{[VO]}{[V]}=e^{(2.500-1.909)/0.1293}\simeq97,\qquad
\frac{[VO]}{[O]}=e^{0.426/0.1293}\simeq27.$$

The pair density is close to half the donor density because each pair compensates two donors.

To isolate the role of binding, hold $E_F$ at 4.009 eV and change only $E_b$; the crystal is then not kept neutral. At 1.0 eV the pair density is $4.6\times10^{12}$ cm$^{-3}$, below both constituents. At 2.0 eV it is $1.05\times10^{16}$ cm$^{-3}$, above the vacancies but below the oxygen. At 2.5 eV it exceeds both. A binding of 1 eV is almost eight times $kT$ here, yet it wins neither comparison.

**Q:** But I do find mostly pairs in cooled samples. Does that prove that the binding exceeds both formation energies?

**A:** It does not. During cooling, defects may stop being created or removed while remaining mobile enough to pair. The totals are then frozen, and the partner's creation cost has already been paid.

Let $P$ be the pair density and $C_A$, $C_B$ the fixed totals, so $[A]=C_A-P$ and $[B]=C_B-P$. In the dilute limit, Stirling's formula gives each species of density $c$ a configurational term $s(c)=c\ln(N/c)+c$, in units of $k$ per volume. Its derivative is $s'(c)=\ln(N/c)-1+1=\ln(N/c)$. Apart from a constant,

$$F=-E_bP-kT\,[s(P)+s(C_A-P)+s(C_B-P)].$$

Adding one pair removes one isolated defect of each kind, so setting $dF/dP=0$ gives

$$-E_b-kT\left[\ln\frac{N}{P}-\ln\frac{N}{[A]}-\ln\frac{N}{[B]}\right]=0.$$

The bracket equals $\ln\{[A][B]/(NP)\}$. Hence

$$\frac{[A][B]}{[AB]}=Ne^{-E_b/kT},\qquad
\frac{[AB]}{[A]}=\frac{[B]}{N}e^{E_b/kT}.$$

Pairs now outnumber $A$ when $E_b>kT\ln(N/[B])$, and outnumber $B$ when $E_b>kT\ln(N/[A])$. At full equilibrium these logarithmic terms equal $E_B$ and $E_A$, which recovers the earlier rule. With frozen totals they can be much smaller.

For example, freeze $C=10^{18}$ cm$^{-3}$ of each defect at 700 K, with the same $N$, one orientation and $E_b=1.0$ eV. Put $K=Ne^{-E_b/kT}=3.03\times10^{15}$ cm$^{-3}$, and let $x$ be the density of each isolated species. Then $x^2=K(C-x)$, whose positive root is

$$x=\frac{-K+\sqrt{K^2+4KC}}{2}=5.4\times10^{16}\ \text{cm}^{-3}.$$

The remaining $9.5\times10^{17}$ cm$^{-3}$ are paired. At this $[B]$, $kT\ln(N/[B])$ is 0.83 eV, so 1.0 eV suffices. The smallest sufficient binding is lower still, because $[B]$ rises as the binding weakens: pairs and isolated defects tie at $[B]=C/2$, where $E_b=kT\ln(2N/C)=0.69$ eV. At full equilibrium, by contrast, 1.0 eV would fail against formation energies near 2 eV. Pair dominance in a cooled sample therefore cannot by itself establish the full-equilibrium inequality.

**Q:** How far would the neglected effects move the AlN result?

**A:** Each correction below is followed by a new solution for $E_F$, with the background donor density and the chemical potentials held fixed.

- **Orientations and entropy.** Four orientations lower the thresholds by $kT\ln4=0.18$ eV. An assumed formation entropy of $-3k$ for the pair, with zero for the isolated defects, raises them by $3kT=0.39$ eV. Together they give $[VO]/[V]=9.3$ and $[VO]/[O]=49$. The second ratio rises because neutrality moves $E_F$ up to 4.10 eV. This makes the triply charged vacancy, the partner that oxygen needs, cheaper by about 0.28 eV, which outweighs the net threshold increase of 0.21 eV.

- **Screening.** In the Debye–Hückel estimate, surrounding charge lowers a defect's energy by $q^2u$, with $u=0.0176$ eV. The binding changes by $-(9+1-4)u=-0.11$ eV. The ratios become 64 and 18. The vacancy's own shift, $9u=0.16$ eV, exceeds $kT$, so this weak-coupling estimate is crude.

- **A second oxygen.** A point-charge estimate with relative permittivity 9 gives 2.57 eV for binding the first oxygen, near the chosen 2.5 eV. Point charges and the bulk permittivity are crude at one bond length and ignore relaxation, so this agreement does not establish the binding in real AlN. For the second, repulsion from the first reduces it to 2.06 eV. This exceeds the $E_O=1.91$ eV found above, so by the same reasoning the larger complex $VO_2$, with charge $-1$, is favoured over $VO$. Including it without orientation or entropy factors gives $[VO_2]/[VO]\simeq6$. The pair still outnumbers isolated vacancies by about 190 and isolated oxygen by 3.4, but it is no longer the most abundant complex. At fixed chemical potentials the crystal also takes up more oxygen, about $1.7\times10^{18}$ cm$^{-3}$ in total instead of $5\times10^{17}$ cm$^{-3}$. The same estimate gives 1.54 eV for a third oxygen; admitting the neutral $VO_3$ leaves $E_F$ unchanged but raises the total to about $2.0\times10^{18}$ cm$^{-3}$. Holding the total at its earlier value would raise $E_O$ and put the pair ahead of $VO_2$ again.

With all three effects included, and with six arrangements and a formation entropy of $-6k$ assigned to $VO_2$, the ratios are 6.4 and 28. The pair still beats both isolated constituents for these assumptions, but that outcome depends on the assumed entropies. Keep the four and six arrangements, with no formation entropies and no screening. Then $VO_2$ compensates most of the donors, $E_F$ falls to 3.73 eV, $E_V$ rises to 2.90 eV, and $[VO]/[O]=4e^{(2.50-2.90)/0.1293}\simeq0.18$, so isolated oxygen outnumbers the pair. The ranking of the two complexes is no more secure. At a given Fermi level, the assigned arrangements and entropies multiply $[VO_2]/[VO]$ by $6e^{-6}/(4e^{-3})\simeq0.07$, which here puts $VO_2$ below the pair, whereas without these factors it was above. Beating both isolated constituents therefore does not settle which complex is most abundant.

**Q:** How closely does this resemble real AlN?

**A:** The gap of 6 eV and the permittivity of 9 are rough typical values, and oxygen is a common impurity. Without $VO_2$, the model's total of about $5\times10^{17}$ cm$^{-3}$ oxygen, mostly in pairs, is a plausible level rather than a prediction for a particular wafer. The gap also narrows on heating. Reducing it by 1 eV, with $E_F$ and the defect energies held fixed relative to the valence band, raises the electron density from about $10^{13}$ to $2\times10^{16}$ cm$^{-3}$, still only 2% of the donor density. Shifts of the defect levels themselves are not included.

Two assumptions that can fail in a real crystal are full equilibrium during cooling and the restriction to one complex. At fixed chemical potentials, admitting the second oxygen alone cuts $[VO]/[O]$ from 27 to 3.4. Errors in the energies matter too: if the binding were 2.0 eV instead of 2.5 eV, neutrality would move $E_F$ to about 4.17 eV, where $E_O=2.07$ eV exceeds the binding and isolated vacancies outnumber pairs. In the neutral crystal of this model, without $VO_2$, the pair wins only for a binding above about 2.07 eV. Background donors may also bind to vacancies, which this model omits. To apply the criterion to a sample, use formation energies at its growth conditions and solved Fermi level, include the competing complexes, and establish whether defect creation, or only pairing, stayed in equilibrium. The numerical output below lists the main inputs and results of the model.

## Numbers as computed

```
Ring: E_A, E_B = 12.0, 10.0 kT
Ring: pair beats A above E_b = 9.307 kT
Ring: pair beats B above E_b = 11.307 kT
AlN lattice a, c = 0.311, 0.498 nm (rough)
Gap = 6.0 eV, permittivity = 9.0 (rough)
Electron, hole mass = 0.3, 3.0 m_e (rough)
T = 1500 K, kT = 0.1293 eV
Site density N = 4.795e+22 cm^-3
Background donors = 1.0e+18 cm^-3
Neutral E_V, E_O, E_VO = 7.4, 2.9, 6.2 eV
V levels 0/-, -/2-, 2-/3- = (1.5, 2.2, 3.0) eV
VO levels 0/-, -/2- = (1.3, 2.0) eV; O level +/0 = 5.0 eV
V: stable q = -3, E at E_F=0: 14.10 eV
O: stable q = +1, E at E_F=0: -2.10 eV
VO: stable q = -2, E at E_F=0: 9.50 eV
Solved Fermi level = 4.0088 eV
E_V, E_O, E_VO = 2.074, 1.909, 1.482 eV
Binding energy E_b = 2.500 eV
Margin E_b - max(E_V, E_O) = 0.426 eV
[V] = 5.178e+15 cm^-3
[O] = 1.852e+16 cm^-3
[VO] = 5.015e+17 cm^-3
[VO]/[V] = 96.8
[VO]/[O] = 27.1
Window for E_F = 3.867 to 4.600 eV
E_b at E_F = 2.5 eV: 2.000 eV
Fixed E_F, E_b=1.0 eV: [VO]=4.58e+12 cm^-3, beats 0
Fixed E_F, E_b=2.0 eV: [VO]=1.05e+16 cm^-3, beats 1
Fixed E_F, E_b=2.5 eV: [VO]=5.01e+17 cm^-3, beats 2
No background donors: E_F = 3.8366 eV
No background donors: [VO]/[O] = 0.498
Frozen: T = 700 K, E_b = 1.0 eV
Frozen: total of each defect = 1.0e+18 cm^-3
Frozen: N exp(-E_b/kT) = 3.03e+15 cm^-3
Frozen: pairs = 9.465e+17 cm^-3
Frozen: each isolated = 5.353e+16 cm^-3
Frozen: kT ln(N/[B]) = 0.827 eV
Four orientations: kT ln 4 = 0.179 eV
Assumed entropy loss 3k: 3kT = 0.388 eV
Screening energy per q^2 = 0.0176 eV
Screening cut of E_b = 0.106 eV
Point-charge binding, first O = 2.57 eV
Point-charge binding, second O = 2.06 eV
Second O allowed: [VO2]/[VO] = 6.22
Electrons, gap 6.0 eV: 9.4e+12 cm^-3
Electrons, gap 5.0 eV: 2.2e+16 cm^-3
orientations+entropy: E_F=4.104 eV, VO/V=9.3, VO/O=48.8
screening: E_F=3.974 eV, VO/V=64.4, VO/O=18.0
second oxygen: E_F=3.920 eV, VO/V=193.2, VO/O=3.4
all three: E_F=4.062 eV, VO/V=6.4, VO/O=28.0
```
